EQUILIBRIUM POTENTIAL OF A PHOTOEMITTING GRAIN

1. Statement

A small conducting sphere of radius a stands in a dilute plasma and is lit by photons that release electrons from its surface. Its potential φ is measured against the plasma far away, e is the positive elementary charge, and k is the Boltzmann constant. The far plasma has electron density n_e and electron temperature T_e. The photon flux is J, the number of photons crossing unit area normal to the beam per unit time. The yield Y is the number of electrons emitted per photon that falls on the geometric cross-section πa².

Define

Γ = n_e √(kT_e/(2πm_e)), Λ = YJ/(4Γ), τ = T_pe/T_e, x = eφ/(kT_pe),

where T_pe is the temperature of Maxwellian photoelectrons, in the sense given in section 2. With the ion current left out, the following results hold.

(A) Sign. The grain is positive if and only if Λ > 1, that is, if and only if

YJ > 4 n_e √(kT_e/(2πm_e)).

(B) Positive grain. For Λ > 1 the potential is the single positive root of

πa² YJ (1 + x) exp(−x) = √(8π) a² n_e v_Te (1 + xT_pe/T_e), v_Te = √(kT_e/m_e),

or, in scaled form,

Λ (1 + x) exp(−x) = 1 + τx. (1)

(C) Negative grain. For 0 < Λ < 1 the potential is eφ = kT_e ln Λ.

(D) Dilute limit with Maxwellian photoelectrons. As n_e → 0 at fixed YJ, T_e and T_pe, the root of (1) grows without bound, and x − ln(Λ/τ) → 0.

(E) Dilute limit with a bounded spectrum. If the emitted electrons have kinetic energies up to E_m = hν − W and no higher, with hν the photon energy and W the work function, then eφ stays below E_m and tends to E_m as n_e → 0.

Results (D) and (E) differ because a Maxwellian distribution contains electrons of every energy, while one-photon emission from a cold solid has a highest energy.

2. Premises

P1. The grain is an isolated sphere with a uniform surface potential. Its radius is small against the distance over which space charge changes the field, so the potential at distance r from its centre is φa/r.

P2. Electrons move without collisions near the grain. Every electron that strikes the surface is absorbed.

P3. Far away the plasma electrons have an isotropic Maxwellian distribution with fixed n_e and T_e.

P4. Y and J do not depend on φ. Photoemission and electron collection are the sole currents in sections 3 to 7. Section 8 adds positive ions.

P5. "Maxwellian photoelectrons" means that the electrons leave each surface element as the outward flux of a Maxwellian gas of temperature T_pe would. This fixes the distribution of the flux, which is weighted by the normal velocity.

P6. For the bounded spectrum, each electron absorbs one photon and comes from a state at or below the Fermi level. The image force of the sphere is treated as that of a plane and is contained in W. Kinetic energy at emission is measured just outside the surface, beyond the reach of that force.

P7. The charge is treated as continuous.

3. Which electrons reach or leave the sphere

Let an electron have total energy A and angular momentum L about the centre of the sphere. Its potential energy is −eφa/r. With s = a/r and C = L²/(2m_e a²), energy conservation gives the radial kinetic energy

f(s) = A + eφs − Cs². (2)

The surface is at s = 1 and infinity is at s = 0. Direct substitution gives

f(s) = (1 − s) f(0) + s f(1) + C s(1 − s). (3)

For 0 < s < 1 the last term is not negative. Hence, if f(0) > 0 and f(1) ≥ 0, then f(s) > 0 at every point between infinity and the surface, and the electron meets no turning point there. This holds for either sign of φ.

Arriving electrons. Let the speed at infinity be v and the impact parameter b. Then A = m_e v²/2, L = m_e vb and C = Ab²/a². The electron reaches the surface if f(1) ≥ 0, which reads

b² ≤ b_m² = a² [1 + 2eφ/(m_e v²)]. (4)

If f(1) < 0, the electron turns back before it reaches the surface. For negative φ, formula (4) applies to speeds for which its right-hand side is positive, and slower electrons do not arrive.

Departing electrons. Let an electron leave the surface with kinetic energy E and an outward radial velocity. Then A = E − eφ and f(1) > 0.

If E > eφ, then f(0) > 0, and by (3) the electron escapes whatever its direction. If E < eφ, then f(0) < 0, so f vanishes somewhere between s = 1 and s = 0. The electron turns there, retraces its radial motion and strikes the sphere, where it is absorbed by P2. The case E = eφ has zero weight in a continuous distribution.

The escape condition is therefore E > eφ. On a negative grain every photoelectron satisfies it.

4. Collection of plasma electrons

Consider plasma electrons of speed v coming from one direction. Those with impact parameter below b_m pass through a disc of area πb_m², normal to their motion and far from the grain. Summing over directions and speeds gives the number collected per unit time,

N_e = ∫ πb_m² v n_e F(v) dv,

where F(v) = 4πv² [m_e/(2πkT_e)]^(3/2) exp[−m_e v²/(2kT_e)] is the normalised speed distribution.

For φ ≥ 0 all speeds contribute. Inserting (4) gives

N_e = πa² n_e [⟨v⟩ + (2eφ/m_e)⟨1/v⟩].

The two Maxwellian averages are ⟨v⟩ = √(8kT_e/(πm_e)) and ⟨1/v⟩ = √(2m_e/(πkT_e)). The second term in the bracket is therefore ⟨v⟩ eφ/(kT_e), and

N_e = πa² n_e √(8kT_e/(πm_e)) [1 + eφ/(kT_e)]
= √(8π) a² n_e v_Te [1 + eφ/(kT_e)]
= 4πa² Γ [1 + eφ/(kT_e)]. (5)

For φ < 0 put ψ = −eφ/(kT_e) and u = v/√(2kT_e/m_e). Electrons with u² > ψ contribute, and

N_e = πa² n_e √(2kT_e/m_e) (4/√π) ∫ (u³ − ψu) exp(−u²) du, from u = √ψ to ∞.

The u³ term integrates to (1 + ψ) exp(−ψ)/2 and the term in ψu to ψ exp(−ψ)/2. Their difference is exp(−ψ)/2, so

N_e = 4πa² Γ exp[eφ/(kT_e)]. (6)

Formulas (5) and (6) agree at φ = 0, and both increase with φ.

5. Escape of photoelectrons

The beam delivers πa²J photons per unit time to the sphere, which emits πa²YJ electrons per unit time. On a positive grain the fraction with E > eφ escapes.

By P5 the emitted flux with speed between v and v + dv, at angle θ to the surface normal, is proportional to

v cos θ · v² exp[−m_e v²/(2kT_pe)] sin θ dθ dv.

The angular integral is the same factor for every speed. What remains is proportional to v³ exp[−m_e v²/(2kT_pe)] dv. Since E = m_e v²/2 and dE = m_e v dv, the normalised distribution of t = E/(kT_pe) is t exp(−t). Its mean is 2, so the mean emitted energy is 2kT_pe.

The escaping fraction is

P = ∫ t exp(−t) dt, from t = x to ∞,
= (1 + x) exp(−x). (7)

The number escaping per unit time is

N_pe = πa² YJ (1 + x) exp(−x) for φ ≥ 0, (8)
N_pe = πa² YJ for φ < 0.

6. Balance, sign and stability

In equilibrium N_pe = N_e. For φ ≥ 0, equating (8) and (5) gives the equation in (B). Division by 4πa²Γ gives (1), in which the radius has cancelled.

To count the roots, write (1) as Λ G(x) = 1 with

G(x) = (1 + x) exp(−x)/(1 + τx).

The numerator has derivative −x exp(−x), which is negative for x > 0, and the denominator increases. Thus G falls strictly from G(0) = 1 towards zero as x → ∞. If Λ > 1, there is one positive root. If Λ ≤ 1, then ΛG < 1 for every x > 0 and there is none.

For φ < 0 the balance with (6) reads Λ = exp[eφ/(kT_e)]. It has a negative solution if and only if 0 < Λ < 1, and that solution is eφ = kT_e ln Λ. At Λ = 1 the potential is zero. This proves (A), (B) and (C).

The equilibrium is stable. Under P1 the charge is Q = 4πε₀aφ, and it changes as dQ/dt = e(N_pe − N_e). As φ increases, N_pe does not increase and N_e increases strictly. Hence dQ/dt is positive below the equilibrium potential and negative above it, and the potential moves towards equilibrium from either side.

Near the threshold, solve (1) for Λ:

Λ = (1 + τx) exp(x)/(1 + x). (9)

At x = 0 the derivative dΛ/dx equals τ. To first order in Λ − 1 this gives x = (Λ − 1)/τ, or eφ = kT_e(Λ − 1). The photoelectron temperature drops out at this order. The negative branch kT_e ln Λ has the same slope at Λ = 1.

7. The dilute limit

Maxwellian photoelectrons. Taking the logarithm of (9) gives

x = ln Λ + ln[(1 + x)/(1 + τx)]. (10)

For x > 0 the fraction in brackets lies between 1 and 1/τ. If τ > 1, it follows that

ln(Λ/τ) < x < ln Λ. (11)

If τ < 1, the two bounds change places. If τ = 1, then x = ln Λ. As n_e → 0 at fixed YJ and T_e, Λ grows as 1/n_e, so x → ∞. The fraction in (10) then tends to 1/τ, which gives x − ln(Λ/τ) → 0. This proves (D).

Bounded spectrum. By P6 the highest kinetic energy just outside the surface is E_m = hν − W, taken here as positive. Let g(E) be the normalised energy distribution of the emitted electrons, continuous on 0 ≤ E ≤ E_m and zero above. Suppose that every interval ending at E_m carries some of the emission. The escaping fraction at grain potential φ is

P(eφ) = ∫ g(E) dE, from E = eφ to E_m.

The balance for a positive grain becomes

Λ P(eφ) = 1 + eφ/(kT_e). (12)

The left side does not increase with φ, and the right side increases strictly. At φ = 0 the left side is Λ and the right side is 1. At eφ = E_m the left side is zero. For Λ > 1 there is therefore one positive root, and it lies below E_m.

Now choose any energy ε with 0 < ε < E_m. By the condition on g, P(ε) > 0. Once Λ is large enough, ΛP(ε) > 1 + ε/(kT_e), and the root lies above ε. Since ε can be chosen as close to E_m as desired, eφ → E_m as Λ → ∞. This proves (E).

A parabolic spectrum. The choice g(E) = 6E(E_m − E)/E_m³ satisfies these conditions. With y = eφ/E_m and κ = E_m/(kT_e), integration gives P = (1 − y)²(1 + 2y), and (12) becomes

Λ (1 − y)² (1 + 2y) = 1 + κy. (13)

As y → 1, Λ(1 − y)² tends to (1 + κ)/3. The remaining gap therefore closes as

1 − y ≈ √[(1 + κ)/(3Λ)].

The mean emitted energy of this spectrum is E_m/2. A Maxwellian flux has the same mean if 2kT_pe = E_m/2, that is, if kT_pe = E_m/4. With this matching, eφ = E_m corresponds to x = 4. By (9) and the monotonic fall of G, the Maxwellian root exceeds the energy limit if and only if

Λ > Λ* = (1 + 4τ) exp(4)/5. (14)

8. Positive ions

Let singly charged positive ions of mass m_i, density n_i and temperature T_i also have a Maxwellian distribution far away, move without collisions near the grain, and give up their charge on contact. A positive grain repels them as a negative grain repels electrons. The integration that led to (6) then gives the ion collection rate

N_i = 4πa² n_i √(kT_i/(2πm_i)) exp[−eφ/(kT_i)].

The charge balance is N_pe + N_i = N_e. In scaled form,

Λ (1 + x) exp(−x) + δ exp(−σx) = 1 + τx, (15)

with δ = (n_i/n_e) √(T_i m_e/(T_e m_i)) and σ = T_pe/T_i.

The left side decreases with x and the right side increases. A positive root therefore exists if and only if Λ + δ > 1, and it is then unique. Ions thus lower the threshold from Λ = 1 to Λ = 1 − δ, and Λ > 1 remains sufficient for a positive grain. For Λ > 1 the added positive term moves the root to a larger x.

9. Illustration: a graphite grain in a dilute N₂ afterglow

A graphite sphere of radius 1000 nm is lit at a wavelength of 172 nm with an irradiance of 500 W/m². The compiled work function of the (0001) surface is 4.7 eV (Tran 2019), and the model assigns this value to the whole sphere. The other parameters are assumed: a yield Y = 0.001, an electron density n_e = 10⁵ cm⁻³ and an electron temperature kT_e = 0.1 eV. The emitted spectrum is assumed parabolic, and its mean energy fixes T_pe for the Maxwellian calculation.

Photon energy and flux. The photon energy is hν = hc/λ = 7.208 eV. The highest emitted energy is E_m = 2.51 eV, and the matched photoelectron temperature is kT_pe = E_m/4 = 0.627 eV. Dividing the irradiance by hν gives J = 4.33 × 10¹⁶ cm⁻² s⁻¹.

Sign. The emission term is YJ = 4.33 × 10¹³ cm⁻² s⁻¹, and the collection term is 4Γ = 2.12 × 10¹² cm⁻² s⁻¹. Their ratio is Λ = 20.5. It exceeds 1, so the grain is positive. With the light and T_e unchanged, the sign would change at n_e = 2.05 × 10⁶ cm⁻³.

Potential. The temperature ratio is τ = 6.27. By (11) the root lies between 1.18 and 3.02. Solving (1) gives x = 1.58 and hence

φ = 0.989 V.

At this potential a fraction 0.532 of the photoelectrons escapes. The escape and collection rates are both 7.24 × 10⁵ s⁻¹.

Charge and length scales. The grain carries Q/e = 4πε₀aφ/e = 687 elementary charges. One elementary charge shifts its potential by 1.44 mV, and the corresponding energy is less than a hundredth of kT_pe. The electron Debye length √(ε₀kT_e/(n_e e²)) is 7.43 mm, and the radius is less than a thousandth of it.

Ions. Take N₂⁺ ions of mass 28 amu with n_i = n_e and an assumed temperature of 300 K. Then δ = 0.00225, and the root of (15) agrees with that of (1) to within one part in 10⁶.

Bounded spectrum. Equation (13) with the same Λ gives φ = 1.10 V, which is higher than the Maxwellian result and below the limit E_m/e = 2.51 V.

Dilution. Condition (14) gives Λ* = 285, which corresponds to n_e = 7180 cm⁻³. Below this density the matched Maxwellian model exceeds the one-photon limit. At n_e = 1000 cm⁻³, with all other parameters unchanged, it gives 3.71 V, while the bounded spectrum gives 2.35 V. The second value respects the limit hν − W and lies above nine tenths of it.